# Magnetization jump of a fixed-density Landau-level layer at zero temperature: a program that tests the result

```python
# RESULT UNDER TEST
# A spinless ideal 2D electron layer of fixed density n at T = 0 has moment per
# electron m = -(du/dB)_n.  When B rises through B_p = n h/(e p), with p full
# Landau levels, m drops from +mu* to -mu*, mu* = e hbar/(2 m*).
# The jump size is e hbar/m*, for every p and n.
# Symbols: u energy per electron, nu = n h/(e B) filling, m* effective mass.
# Further tests: jump = (gap at full filling)/B with spin and valley splittings
# and with first-order exchange.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

e, h, hbar, kB = sc.e, sc.h, sc.hbar, sc.k
bohr_magneton = sc.physical_constants["Bohr magneton"][0]
meV = 1e-3 * e
mass_ratio = 0.19
mass = mass_ratio * sc.m_e
mu_star = e * hbar / (2 * mass)
jump_formula = e * hbar / mass


def one_sided_slope(f, x, step):
    """Three-point derivative using x and points on the side of step's sign."""
    return (-3 * f(x) + 4 * f(x + step) - f(x + 2 * step)) / (2 * step)


# ---- Lattice electrons on a torus: no Landau-level input --------------------
def torus_levels(size, flux_quanta, count):
    """Lowest levels, hopping t = 1, band bottom shifted to zero."""
    alpha = flux_quanta / size**2
    ham = np.zeros((size**2, size**2), complex)
    for x in range(size):
        for y in range(size):
            here = x * size + y
            right = ((x + 1) % size) * size + y
            up = x * size + (y + 1) % size
            seam = -2 * np.pi * alpha * size * y if x == size - 1 else 0.0
            ham[right, here] -= np.exp(1j * seam)
            ham[up, here] -= np.exp(2j * np.pi * alpha * x)
    ham = ham + ham.conj().T
    return 4 + eigh(ham, eigvals_only=True, subset_by_index=[0, count - 1])


electrons, full_flux = 24, 12          # two full levels at 12 flux quanta
sizes = (24, 32)
lattice_slopes = []
for size in sizes:
    spectra = {f: torus_levels(size, f, electrons + 1)
               for f in range(full_flux - 2, full_flux + 3)}
    at_full = spectra[full_flux]
    gap = at_full[full_flux] - at_full[full_flux - 1]
    assert at_full[full_flux - 1] - at_full[0] < 0.01 * gap
    assert at_full[2 * full_flux - 1] - at_full[full_flux] < 0.01 * gap
    assert at_full[2 * full_flux] - at_full[2 * full_flux - 1] > 0.8 * gap

    def torus_energy(flux):
        return spectra[flux][:electrons].sum() / electrons

    # hbar*omega_c = 4 pi t * flux / size^2, so this is slope in units of 2 mu*
    unit = 4 * np.pi / size**2
    lattice_slopes.append([one_sided_slope(torus_energy, full_flux, s) / unit
                           for s in (-1, 1)])
# leading lattice error scales as 1/size^2 and is removed by extrapolation
w1, w2 = sizes[0]**2, sizes[1]**2
low_slope, high_slope = (w2 * np.array(lattice_slopes[1])
                         - w1 * np.array(lattice_slopes[0])) / (w2 - w1)
lattice_jump = high_slope - low_slope
# remaining lattice error is of second order in flux per cell
assert abs(low_slope + 0.5) < 0.01 and abs(high_slope - 0.5) < 0.01
assert abs(lattice_jump - 1) < 0.01


# ---- Explicit filling of a ladder at fixed density --------------------------
def spinless_ladder(B):
    return hbar * e * B / mass * (np.arange(14) + 0.5)


def filled_energy(B, density, ladder):
    levels = np.sort(ladder(B))
    capacity = e * B / h
    occupied = np.clip(density - capacity * np.arange(levels.size), 0, capacity)
    return occupied @ levels / density


def side_moments(density, p, ladder):
    B = density * h / (e * p)
    f = lambda b: filled_energy(b, density, ladder)
    return (-one_sided_slope(f, B, -1e-3 * B), -one_sided_slope(f, B, 1e-3 * B))


for test_density in (3e15, 1e16):
    for p_test in range(1, 7):
        below, above = side_moments(test_density, p_test, spinless_ladder)
        assert abs(below / mu_star - 1) < 1e-7
        assert abs(above / mu_star + 1) < 1e-7

density = 1e16                         # 1e12 cm^-2
p = 4
for nu in (0.6, 1.3, 2.5, 3.7, 4.5):
    B = density * h / (e * nu)
    d = 1e-4 * B
    numeric = -(filled_energy(B + d, density, spinless_ladder)
                - filled_energy(B - d, density, spinless_ladder)) / (2 * d)
    full = int(nu)
    branch_energy = hbar * e * B / mass * (full + 0.5 - full * (full + 1) / (2 * nu))
    branch_moment = -2 * mu_star * (full + 0.5 - full * (full + 1) / nu)
    assert abs(filled_energy(B, density, spinless_ladder) / branch_energy - 1) < 1e-10
    assert abs(numeric - branch_moment) < 1e-6 * mu_star
moment_mid = branch_moment             # last case, nu = 4.5

field = density * h / (e * p)
cyclotron = hbar * e * field / mass
moment_below, moment_above = side_moments(density, p, spinless_ladder)
jump = moment_below - moment_above
assert abs(jump / jump_formula - 1) < 1e-7


# ---- Fixed field: chemical potential moved across the gap -------------------
def grand_potential(B, mu):
    levels = spinless_ladder(B)
    return e * B / h * np.sum(np.minimum(levels - mu, 0))


def sheet_moment(mu):
    d = 1e-4 * field
    return -(grand_potential(field + d, mu) - grand_potential(field - d, mu)) / (2 * d)


mu_low, mu_high = (p - 0.49) * cyclotron, (p + 0.49) * cyclotron
sheet_change = sheet_moment(mu_high) - sheet_moment(mu_low)
assert abs(sheet_change / (density * (mu_high - mu_low) / field) - 1) < 1e-6

# ---- Four flavours with spin and valley splitting ---------------------------
g_factor = 2.0
valley_splitting = 0.5 * meV           # rough size, for an estimate only


def silicon_ladder(B):
    orbital = hbar * e * B / mass * (np.arange(5) + 0.5)
    return np.concatenate([orbital + s * g_factor * bohr_magneton * B / 2
                           + v * valley_splitting / 2
                           for s in (-1, 1) for v in (-1, 1)])


ordered = np.sort(silicon_ladder(field))
split_gap = ordered[p] - ordered[p - 1]
split_below, split_above = side_moments(density, p, silicon_ladder)
split_jump = split_below - split_above
assert abs(split_jump * field / split_gap - 1) < 1e-6
zeeman = g_factor * bohr_magneton * field
assert abs(split_gap / (cyclotron - zeeman - valley_splitting) - 1) < 1e-9

# ---- First-order exchange, lengths in magnetic lengths ----------------------
x = np.linspace(-10, 10, 801)
q = np.linspace(0, 12, 601)
phi0 = np.pi**-0.25 * np.exp(-x**2 / 2)
phi1 = np.sqrt(2) * x * phi0
wave = np.exp(1j * np.outer(q, x))


def exchange_integral(a, b):
    form_factor = wave @ (a * b) * (x[1] - x[0])
    return np.trapezoid(abs(form_factor)**2, q) if hasattr(np, "trapezoid") \
        else np.trapz(abs(form_factor)**2, q)


X00, X01, X11 = (exchange_integral(a, b)
                 for a, b in ((phi0, phi0), (phi0, phi1), (phi1, phi1)))
real_space_00 = quad(lambda r: np.exp(-r**2 / 2), 0, 15)[0]
real_space_01 = quad(lambda r: (1 - r**2 / 2) * np.exp(-r**2 / 2), 0, 15)[0]
# real-space integral of the n=1 and n=0 propagators must match momentum space
assert abs(X00 - real_space_00) < 1e-7
assert abs(X00 - np.sqrt(np.pi / 2)) < 1e-7
assert abs(X01 - X00 / 2) < 1e-7


def exchange_energy(b):
    """Per electron, four flavours, b = B/B_4, unit: Coulomb energy at B_4."""
    extra = 4 / b - 4
    if extra >= 0:
        pairs = 4 * X00 + 2 * extra * X01 + extra**2 * X11
    else:
        pairs = 3 * X00 + (1 + extra)**2 * X00
    return -0.5 * b**1.5 * pairs / 4


exchange_jump = (one_sided_slope(exchange_energy, 1.0, 1e-3)
                 - one_sided_slope(exchange_energy, 1.0, -1e-3))
assert abs(exchange_jump - (real_space_00 - real_space_01)) < 1e-4
assert abs(real_space_01 - X01) < 1e-7
magnetic_length = np.sqrt(hbar / (e * field))
eps_si, eps_ox = 11.7, 3.9
eps_mean = (eps_si + eps_ox) / 2
coulomb = e**2 / (4 * np.pi * sc.epsilon_0 * eps_mean * magnetic_length)
exchange_gap = (X00 - X01) * coulomb

# ---- Temperature at fixed density; unit of energy hbar*omega_c at B_p -------
index = np.arange(40) + 0.5


def thermal_state(b, t):
    """Chemical potential, free energy and moment (unit 2 mu*) per electron."""
    levels = b * index
    mu = brentq(lambda m: b / p * expit((m - levels) / t).sum() - 1,
                -10, 20, xtol=1e-13)
    logs = np.logaddexp(0, (mu - levels) / t).sum()
    occupation = expit((mu - levels) / t)
    return mu, mu - b / p * t * logs, (t * logs - b * occupation @ index) / p


t_check, b_check, d = 0.06, 1.03, 1e-4
slope = (thermal_state(b_check + d, t_check)[1]
         - thermal_state(b_check - d, t_check)[1]) / (2 * d)
assert abs(slope + thermal_state(b_check, t_check)[2]) < 1e-5


def swing(t):
    grid = np.linspace(p / (p + 0.5), p / (p - 0.5), 601)
    moments = [thermal_state(b, t)[2] for b in grid]
    return max(moments) - min(moments)


temperatures = (1.5, 4.2, 20.0)
swings = [swing(kB * T / cyclotron) for T in temperatures]
# small remaining rounding of the step at t = 0.001 and finite field grid
assert abs(swing(1e-3) - 1) < 0.03
assert 1 > swings[0] > swings[1] > swings[2] > 0

# ---- Subbands of a triangular well, no depletion charge ---------------------
# The constant mean field overestimates the spacings: the real well flattens
# away from the interface.
well_field = e * density / (2 * sc.epsilon_0 * eps_si)


def well_levels(normal_mass):
    points, width = 2000, 50e-9
    dz = width / (points + 1)
    z = dz * np.arange(1, points + 1)
    kinetic = hbar**2 / (2 * normal_mass * dz**2)
    numeric = eigh_tridiagonal((2 * kinetic + e * well_field * z) / meV,
                               -kinetic / meV * np.ones(points - 1),
                               eigvals_only=True, select="i", select_range=(0, 1))
    scale = (hbar**2 * (e * well_field)**2 / (2 * normal_mass))**(1 / 3) / meV
    assert np.allclose(numeric, -ai_zeros(2)[0] * scale, rtol=1e-3)
    return numeric


lower = well_levels(0.916 * sc.m_e)
primed = well_levels(0.19 * sc.m_e)
mobility = 1.0                         # m^2/Vs, rough good silicon layer
broadening = hbar * e / (mass * mobility)
oxide_field = e * density / (sc.epsilon_0 * eps_ox)

print(f"effective mass ratio: {mass_ratio:.2f}")
print(f"density: {density*1e-4:.2e} cm^-2")
print(f"full levels p: {p}")
print(f"field B_p: {field:.3f} T")
print(f"cyclotron gap at B_p: {cyclotron/meV:.3f} meV")
print(f"energy per electron at B_p: "
      f"{filled_energy(field, density, spinless_ladder)/meV:.3f} meV")
print(f"moment just below B_p: {moment_below/bohr_magneton:+.4f} mu_B")
print(f"moment just above B_p: {moment_above/bohr_magneton:+.4f} mu_B")
print(f"moment at filling 4.5: {moment_mid/bohr_magneton:+.4f} mu_B")
print(f"JUMP SIZE per electron: {jump/bohr_magneton:.4f} mu_B")
print(f"jump size per electron: {jump/meV:.4f} meV/T")
print(f"jump size per electron: {jump:.4e} J/T")
print(f"jump of sheet moment: {density*jump*1e6:.4f} uA")
print(f"lattice slope below (unit 2 mu*): {low_slope:+.4f}")
print(f"lattice slope above (unit 2 mu*): {high_slope:+.4f}")
print(f"lattice jump / formula: {lattice_jump:.4f}")
print("-- neglected effects, rough silicon (100) parameters --")
print(f"g factor used: {g_factor:.1f}")
print(f"Zeeman splitting: {zeeman/meV:.3f} meV")
print(f"valley splitting assumed: {valley_splitting/meV:.2f} meV")
print(f"gap with both splittings: {split_gap/meV:.3f} meV")
print(f"jump with both splittings: {split_jump/bohr_magneton:.3f} mu_B")
print(f"magnetic length: {magnetic_length*1e9:.3f} nm")
print(f"mean relative permittivity: {eps_mean:.2f}")
print(f"Coulomb energy at magnetic length: {coulomb/meV:.2f} meV")
print(f"exchange integrals 00, 01: {X00:.4f}, {X01:.4f}")
print(f"unscreened exchange addition to gap: {exchange_gap/meV:.2f} meV")
print(f"exchange addition / cyclotron gap: {exchange_gap/cyclotron:.2f}")
for T, s in zip(temperatures, swings):
    print(f"T = {T:.1f} K: kT = {kB*T/meV:.3f} meV, swing/ideal jump = {s:.3f}")
print(f"kT at 300 K: {kB*300/meV:.2f} meV")
print(f"mobility assumed: {mobility*1e4:.0f} cm2/Vs")
print(f"collision broadening hbar/tau: {broadening/meV:.3f} meV")
print(f"mean well field: {well_field*1e-8:.4f} MV/cm")
print(f"second subband above first (triangular well, far too large): {lower[1]-lower[0]:.2f} meV")
print(f"other valleys above first subband (triangular well, far too large): {primed[0]-lower[0]:.2f} meV")
print(f"spinless level 4 above level 0: {p*cyclotron/meV:.2f} meV")
print(f"oxide field: {oxide_field*1e-8:.3f} MV/cm")
print("verified")
```

Running it gives:

```
effective mass ratio: 0.19
density: 1.00e+12 cm^-2
full levels p: 4
field B_p: 10.339 T
cyclotron gap at B_p: 6.300 meV
energy per electron at B_p: 12.599 meV
moment just below B_p: +5.2632 mu_B
moment just above B_p: -5.2632 mu_B
moment at filling 4.5: -0.5848 mu_B
JUMP SIZE per electron: 10.5263 mu_B
jump size per electron: 0.6093 meV/T
jump size per electron: 9.7621e-23 J/T
jump of sheet moment: 0.9762 uA
lattice slope below (unit 2 mu*): -0.4997
lattice slope above (unit 2 mu*): +0.4997
lattice jump / formula: 0.9994
-- neglected effects, rough silicon (100) parameters --
g factor used: 2.0
Zeeman splitting: 1.197 meV
valley splitting assumed: 0.50 meV
gap with both splittings: 4.603 meV
jump with both splittings: 7.691 mu_B
magnetic length: 7.979 nm
mean relative permittivity: 7.80
Coulomb energy at magnetic length: 23.14 meV
exchange integrals 00, 01: 1.2533, 0.6267
unscreened exchange addition to gap: 14.50 meV
exchange addition / cyclotron gap: 2.30
T = 1.5 K: kT = 0.129 meV, swing/ideal jump = 0.802
T = 4.2 K: kT = 0.362 meV, swing/ideal jump = 0.567
T = 20.0 K: kT = 1.723 meV, swing/ideal jump = 0.038
kT at 300 K: 25.85 meV
mobility assumed: 10000 cm2/Vs
collision broadening hbar/tau: 0.609 meV
mean well field: 0.0773 MV/cm
second subband above first (triangular well, far too large): 23.71 meV
other valleys above first subband (triangular well, far too large): 21.84 meV
spinless level 4 above level 0: 25.20 meV
oxide field: 0.464 MV/cm
verified
```
